# Why electron-impact ionization of CF4 yields mainly CF3+

## Definitions, conventions and levels of theory

Energies are in eV above neutral CF\(_4\) at its equilibrium geometry \(R_0\), unless they are said to be relative to CF\(_3^+\) + F. Zero-point energy and spin-orbit coupling are left out, and the molecule is taken to be cold.

Ionization is treated as sudden: the nuclei stay at \(R_0\) while the electron leaves. The ion in state \(k\) then starts with the vertical ionization energy

\[
I_k=E_k(\mathrm{CF}_4^+;R_0)-E_0(\mathrm{CF}_4;R_0).
\]

A set of separated fragments has the limit

\[
D=\sum_f E_f-E_0(\mathrm{CF}_4;R_0).
\]

The vertical energies come from IP-EOM-CCSD. The neutral state is \(e^{T}|\Phi\rangle\), where \(\Phi\) is the Hartree–Fock determinant, and the ion is \(R_k e^{T}|\Phi\rangle\), where \(R_k\) removes one electron, or removes two and adds one. Since \(R_k\) and \(T\) commute, multiplying the Schrödinger equation by \(e^{-T}\) and writing \(\bar H=e^{-T}He^{T}\) gives \(\bar H R_k|\Phi\rangle=E_kR_k|\Phi\rangle\). For the neutral, \(\bar H|\Phi\rangle=E_0|\Phi\rangle\), hence \(R_k\bar H|\Phi\rangle=E_0R_k|\Phi\rangle\). Subtraction gives

\[
[\bar H,R_k]|\Phi\rangle=I_kR_k|\Phi\rangle .
\]

These equations are solved approximately, projected on the retained excitations.

Fragment limits and the dissociation path come from second-order perturbation theory (MP2, or UMP2 for open shells). All calculations use the cc-pVDZ basis with frozen cores, and the coupled-cluster treatments of CF\(_4\) and CF\(_3^+\) also use a reduced virtual space. Errors approaching 1 eV are to be expected in the fragment limits, partly because the basis is small, so a gap of that size decides nothing. The vertical energies carry an error of their own, and the part due to the reduced virtual space was not measured.

## First contribution: which states are made

The outer valence configuration of CF\(_4\) is

\[
(4a_1)^2(3t_2)^6(1e)^4(4t_2)^6(1t_1)^6 .
\]

By symmetry \(1t_1\) and \(1e\) contain no carbon s or p functions and are fluorine lone pairs. The \(4t_2\) set is usually described in the same way, although it can mix with carbon 2p. Removing one electron from each in turn gives

| Ion state | Orbital emptied | Electrons in set | \(I_k\) / eV |
|---|---|---:|---:|
| X \(^2T_1\) | \(1t_1\) | 6 | 15.86 |
| A \(^2T_2\) | \(4t_2\) | 6 | 17.00 |
| B \(^2E\) | \(1e\) | 4 | 18.03 |
| C \(^2T_2\) | \(3t_2\) | 6 | 21.90 |

To weigh these states we need cross sections. Let \(T\) now be the energy of the incident electron, and let an orbital set have binding energy \(B\), mean kinetic energy \(U\) and \(N\) electrons. Define \(t=T/B\), \(u=U/B\), and let \(w\) be the ejected electron's energy divided by \(B\). The binary-encounter-Bethe model takes

\[
\frac{d\sigma}{dw}=\frac{S}{t+u+1}\left[-\frac{a+b}{t+1}+a^2+b^2+\ln t\,(a^3+b^3)\right],
\]

\[
a=\frac1{w+1},\qquad b=\frac1{t-w},\qquad S=4\pi a_0^2N\left(\frac{\mathrm{Ry}}{B}\right)^2 .
\]

The squares describe close collisions and their exchange partner, the first term is the interference between the two, and the cubes model distant, dipole-like collisions. This form is an assumption of the model.

After the collision the two electrons share the energy \(t-1\). The slower one is called ejected, so \(0\le w\le(t-1)/2\). Put \(x=w+1\) in the terms with \(a\) and \(x=t-w\) in those with \(b\). The first range is \(1\) to \((t+1)/2\), the second is \((t+1)/2\) to \(t\), and together they cover \(1\) to \(t\):

\[
\int_0^{(t-1)/2}(a^n+b^n)\,dw=\int_1^t x^{-n}dx .
\]

For \(n=1,2,3\) this is \(\ln t\), \(1-1/t\) and \(\tfrac12(1-t^{-2})\). Therefore

\[
\sigma=\frac{S}{t+u+1}\left[\frac{\ln t}{2}\left(1-\frac1{t^2}\right)+1-\frac1t-\frac{\ln t}{t+1}\right].
\]

Numerical integration of \(d\sigma/dw\) confirms the closed form at 70 eV.

Two limits show what controls the populations. Near threshold, \(t=1+\varepsilon\), the three parts of the bracket are \(\varepsilon^2\), \(\varepsilon\) and \(-\varepsilon/2\) to leading order, so

\[
\sigma\simeq\frac{S\,\varepsilon}{2(u+2)} .
\]

Each state switches on linearly at its own \(B\). Between 18.03 and 21.90 eV this model produces X, A and B and nothing else.

At high energy the bracket tends to \(\tfrac12\ln t\) in leading logarithm and the denominator to \(t=T/B\). Since \(S\propto N/B^2\),

\[
\sigma\propto\frac{N}{B^2}\,\frac{B}{T}\,\frac{\ln T}{2}\propto\frac NB .
\]

The weights of X, A and B are then \(6/15.86+6/17.00+4/18.03=0.378+0.353+0.222=0.953\), while C has \(6/21.90=0.274\). Even with every deeper orbital ignored, the share of X, A and B would be \(0.953/1.227=78\%\); the deeper orbitals reduce it.

With all valence orbitals included, the calculated share is 86% at 30 eV, 75% at 70 eV and 73% at 100 eV. Here the deeper binding energies, \(4a_1\) and F 2s, are taken from Hartree–Fock orbital energies. X, A and B hold 16 of the 32 valence electrons, so electron counting alone would give 50%. Weaker binding favours these states; differences in \(U\) also enter, and the two effects were not separated.

## Second contribution: which exits are open

If no light is emitted after the electrons have departed, energy conservation for fragmentation reads

\[
I_k=D+E_{\rm kin}+E_{\rm int},\qquad E_{\rm kin},E_{\rm int}\ge0,
\]

where the last two terms are the kinetic and internal energies of the fragments. A channel needs \(I_k\ge D\). The calculated limits are

| Products | \(D\) / eV |
|---|---:|
| CF\(_3^+\) + F | 14.11 |
| CF\(_2^+\) + F\(_2\) | 18.85 |
| CF\(_2^+\) + 2F | 20.15 |
| CF\(_3\) + F\(^+\) | 22.49 |

CF\(_3^+\) + F lies below X, A and B by 1.75, 2.89 and 3.92 eV. CCSD puts this limit at 13.90 eV, which makes each excess 0.21 eV larger.

The position of the charge follows from subtracting the two one-bond limits:

\[
\begin{aligned}
D(\mathrm{CF}_3+\mathrm F^+)-D(\mathrm{CF}_3^++\mathrm F)
&=[E(\mathrm F^+)-E(\mathrm F)]-[E(\mathrm{CF}_3^+)-E(\mathrm{CF}_3)]\\
&=16.78-8.40=8.38\ \text{eV}.
\end{aligned}
\]

The bond energy cancels, and the difference is one of ionization energies. Although the original hole sits on fluorine, it is much cheaper to leave the charge on CF\(_3\). Neutral CF\(_3\) was kept in the shape it has inside CF\(_4\). Its relaxation would lower the F\(^+\) limit only slightly, and that limit is 4.46 eV above B.

Could CF\(_3^+\) form first and then lose another fluorine? That requires internal energy of at least

\[
20.15-14.11=6.04\ \text{eV}.
\]

State B supplies at most 3.92 eV, even if no energy goes into motion of the fragments. The shortfall of 2.12 eV is about twice the expected error, so sequential loss is very probably closed for all three states.

The weakest energetic margin belongs to CF\(_2^+\) + F\(_2\). This limit is lower than CF\(_2^+\) + 2F by the F\(_2\) bond energy, 1.30 eV, and lies 0.82 eV above B. That gap is within the expected error, so it does not firmly close the channel for B. For A and X the gaps are 1.85 and 2.99 eV. If B did leak into this channel, it would have to form an F–F bond while two C–F bonds broke. In the high-energy weights B makes up \(0.222/0.953=23\%\) of the three states. If the same fraction held at 70 eV, diverting all of it would reduce a 75% share to roughly 58%, still a majority.

Other products, such as CF\(_2\) + F\(_2^+\) or CF\(^+\) with further fragments, were not computed. They are assumed to lie higher.

## Third contribution: how the states connect to the exit

An open channel must also be reachable. Stretch one C–F bond and keep the threefold axis, so that the symmetry falls from \(T_d\) to \(C_{3v}\). The number of times an irreducible representation \(\Gamma\) occurs is

\[
n_\Gamma=\frac16\left[\chi(1)\chi_\Gamma(1)+2\chi(C_3)\chi_\Gamma(C_3)+3\chi(\sigma)\chi_\Gamma(\sigma)\right].
\]

In the order \((1,C_3,\sigma)\), the characters of \(C_{3v}\) are \(A_1:(1,1,1)\), \(A_2:(1,1,-1)\) and \(E:(2,-1,0)\).

The \(T_2\) states transform like a polar vector, with characters \((3,0,1)\). Thus \(n_{A_1}=(3+0+3)/6=1\), \(n_{A_2}=(3+0-3)/6=0\) and \(n_E=(6+0+0)/6=1\). The \(T_1\) states transform like an axial vector, whose character under reflection has the opposite sign to that of a polar vector, giving \((3,0,-1)\); the roles of \(A_1\) and \(A_2\) are exchanged. The \(E\) states have \((2,-1,0)\) and remain \(E\). In summary,

\[
T_1\to A_2+E,\qquad T_2\to A_1+E,\qquad E\to E .
\]

The eight spatial components of X, A and B become \(A_1+A_2+3E\). At the limit, closed-shell CF\(_3^+\) adds no degeneracy, and the hole in the fluorine 2p shell transforms like a polar vector, giving \(A_1+E\): three components.

Surfaces of the same symmetry do not generally cross along a single stretching coordinate. Among these states, the lowest \(E\) surface, which starts from X, and the lowest \(A_1\) surface, which starts from A, therefore connect to CF\(_3^+\) + F. One \(A_2\) and two \(E\) surfaces, five components in all, have no partner there.

This count holds for one chosen bond with the threefold axis kept, and it does not trap the \(A_2\) component of X. Any of the four bonds can break, and the component that is \(A_2\) for one bond is mostly \(E\) for another. A distortion that leaves neither the threefold axis nor any mirror plane also removes the symmetry that keeps \(A_1\) and \(A_2\) apart; the three lowest surfaces, which start from X, can then all lead to the three components at the limit. No distortion creates more states there, so ions on the higher surfaces generally have to pass to lower ones by nonadiabatic transitions. The degeneracies at \(R_0\) are favourable places for such passage within each state, because degenerate surfaces of a nonlinear molecule can split linearly under suitable distortions. Transfer from B and A down to X is an inference here. No couplings or rates were calculated.

Energy conservation makes the product insensitive to these details. Whatever route an ion in X or A takes, CF\(_3^+\) + F is the only computed exit open to it; for B the same holds subject to the 0.82 eV margin above. The rates determine when the ion fragments. If no light is emitted, the total energy released to the fragments is fixed at \(I_k-D\), but its division between motion and internal energy depends on the dynamics.

## Fourth contribution: the force that opens the exit

The remaining question is whether a barrier holds the ion together. A path was computed with the hole in a π lone pair of the departing fluorine, perpendicular to the breaking bond. Let \(s\) be the stretch of that bond and \(\lambda=\min(1,s/0.80\ \text{Å})\). The other three bonds have

\[
r=(1-\lambda)\,1.328\ \text{Å}+\lambda\,1.240\ \text{Å},
\]

and their angle to the axis goes linearly from 109.5° to 90°. The CF\(_3\) group thus changes from its shape in CF\(_4\) to planar CF\(_3^+\). The energies below are UMP2 values relative to CF\(_3^+\) + F. The charges are Mulliken charges from the underlying unrestricted Hartree–Fock density, so they show a trend and are not measurable quantities.

| \(s\) / Å | Energy / eV | Charge on leaving F / \(e\) |
|---:|---:|---:|
| 0.00 | 2.68 | 0.44 |
| 0.20 | 1.41 | 0.29 |
| 0.45 | 0.52 | 0.15 |
| 0.80 | −0.01 | 0.06 |
| 1.50 | −0.18 | 0.02 |

The energy falls at every sampled step. A true minimum-energy path could only do as well or better in its highest point, so these points show no barrier above the starting energy at this level. Five points cannot exclude a narrow feature between them.

The last energy is slightly below the separated limit, which suggests a weak attraction between CF\(_3^+\) and F. Part or all of it may come from the finite basis. An ion arriving from the vertical point has far more than 0.18 eV available, although it could be held briefly if that energy were spread over vibrations.

The populations show how the bond breaks. The unpaired spin on the departing fluorine stays close to one electron throughout, while its positive charge disappears. Electron density therefore flows to fluorine as it leaves. In orbital language, the bonding pair goes with fluorine and fills its 2p orbital along the axis; the hole remains in a perpendicular 2p orbital. The carbon p orbital along the axis is left formally empty, though lone pairs of the other fluorines donate into it, and the closed-shell cation becomes planar.

The effect of this change of shape can be isolated at \(s=0.80\) Å. With CF\(_3\) held rigid the energy is 1.96 eV; with CF\(_3\) relaxed it is −0.01 eV. The total fall from the start separates as

\[
2.68-(-0.01)=\underbrace{(2.68-1.96)}_{\text{rigid stretch: }0.72}+\underbrace{(1.96+0.01)}_{\text{CF}_3\text{ relaxation: }1.97}\ \text{eV}.
\]

In this order of steps, and counted from the UMP2 starting energy, about three quarters of the fall comes from flattening and bond shortening in CF\(_3^+\). Another order would divide the total differently.

The UMP2 starting energy, 2.68 eV, is 0.93 eV above the 1.75 eV obtained for X from IP-EOM-CCSD and the MP2 limit. The UMP2 hole is localized on one fluorine, whereas the symmetric X state spreads it over four; this may contribute to the difference, but it was not tested separately. The relaxed points at and beyond 0.20 Å also lie below 1.75 eV. The rigid point, at 1.96 eV, does not. Counted from 1.75 eV, the rigid stretch ends 0.21 eV uphill, so downhill motion with a rigid CF\(_3\) is not established and the net fall rests on relaxation. The sampled relaxed points beyond the start lie below either starting value.

## Weighing the contributions at 70 eV

The calculated total cross section is 5.40 Å\(^2\). X, A and B receive

\[
0.752\times5.40=4.06\ \text{Å}^2,
\]

leaving 1.34 Å\(^2\) for the deeper orbitals. If X, A and B all fragment to CF\(_3^+\), and a fraction \(c\) of the remaining ionization also gives CF\(_3^+\), its yield is

\[
Y=0.752+0.248\,c,\qquad 0\le c\le1 .
\]

CF\(_3^+\) dominates even for \(c=0\). This is a model estimate and not a strict bound, because autoionization, multiple ionization and states with more than one orbital changed are omitted.

State C shows where the argument ceases to select one product. At 21.90 eV it lies 1.75 eV above CF\(_2^+\) + 2F. If it first releases F, the excess over CF\(_3^+\) + F is \(21.90-14.11=7.79\) eV. The CF\(_3^+\) fragment is energetically safe from losing another F if its internal energy stays below 6.04 eV, so, if no light is emitted, at least 1.75 eV must go into the motion of the fragments, because the lowest electronic excitation of atomic F needs more than 12 eV. State C can also emit light and fall to X, A or B, since symmetry allows all three dipole transitions. How often each of these happens requires dynamics. As the impact energy rises from 30 to 100 eV, the share of ionization reaching C and deeper states grows from 14% to 27%, which gives the smaller ions more room without removing the preference for CF\(_3^+\).

The preference thus needs both a population and an energy argument: most holes are made in the three weakly bound outer sets, and those states have enough energy to lose one fluorine atom but too little to lose two separate atoms. The computed descent along the C–F bond, in which the relaxation of CF\(_3^+\) plays a large part, suggests why the parent ion does not survive. The full set of computed values is in the numerical output.

## Values computed for the example and the checks

```
Level: cc-pVDZ, frozen core; no zero-point energy
CF4 bond length (MP2): 1.328 angstrom
CF3+ bond length (MP2): 1.240 angstrom
CF2+ bond length (MP2): 1.226 angstrom
CF2+ bond angle (MP2): 125.3 degrees
F2 bond length (MP2): 1.426 angstrom
Limit CF3+ + F (MP2): 14.11 eV
Limit CF2+ + F2 (MP2): 18.85 eV
Limit CF2+ + 2F (MP2): 20.15 eV
Limit CF3 + F+ (MP2, CF3 as in CF4): 22.49 eV
Ionization energy F (MP2): 16.78 eV
Ionization energy CF3, CF4 shape to relaxed ion: 8.40 eV
Vertical X 2T1 (IP-EOM-CCSD): 15.86 eV
Vertical A 2T2 (IP-EOM-CCSD): 17.00 eV
Vertical B 2E (IP-EOM-CCSD): 18.03 eV
Vertical C 2T2 (IP-EOM-CCSD): 21.90 eV
Limit CF3+ + F (CCSD): 13.90 eV
Excess of X over CF3+ + F (MP2): 1.75 eV
Excess of A over CF3+ + F (MP2): 2.89 eV
Excess of B over CF3+ + F (MP2): 3.92 eV
CF2+ + F2 limit minus B: 0.82 eV
CF2+ + 2F limit minus B: 2.12 eV
C3v counts A1,A2,E for T1: [0, 1, 1]
C3v counts A1,A2,E for T2: [1, 0, 1]
C3v counts A1,A2,E for E: [0, 0, 1]
C3v counts A1,A2,E for X+A+B: [1, 1, 3]
C3v counts A1,A2,E for CF3+ + F: [1, 0, 1]
UMP2 path energies are relative to CF3+ + F
Stretch 0.00 angstrom: 2.68 eV; leaving F charge 0.44 e, spin 0.99 electrons
Stretch 0.20 angstrom: 1.41 eV; leaving F charge 0.29 e, spin 1.03 electrons
Stretch 0.45 angstrom: 0.52 eV; leaving F charge 0.15 e, spin 1.02 electrons
Stretch 0.80 angstrom: -0.01 eV; leaving F charge 0.06 e, spin 1.01 electrons
Stretch 1.50 angstrom: -0.18 eV; leaving F charge 0.02 e, spin 1.00 electrons
Rigid CF3 at stretch 0.80 angstrom: 1.96 eV
Energy saved there by CF3 relaxation: 1.97 eV
BEB at 30 eV: total 2.27 angstrom^2, X+A+B share 86.3 percent
BEB at 70 eV: total 5.40 angstrom^2, X+A+B share 75.2 percent
BEB at 100 eV: total 5.95 angstrom^2, X+A+B share 72.8 percent
```
